# Mean exit time when a reversible step is artificially slowed

## Problem

A kinetic Monte Carlo simulation follows a particle that hops back and forth between two neighbouring sites, A and B, many times before it leaves from B for good:

$$
A \;\underset{b}{\overset{a}{\rightleftharpoons}}\; B \;\xrightarrow{\;e\;}\; \text{outside}.
$$

Here $a$, $b$ and $e$ are positive, constant rates. The process has no memory: the chance of each event in the next short interval depends on the present site alone. Site A has no exit of its own.

Most of the computing effort goes into hops that undo each other. To save it, both hopping rates are divided by one factor $s$, so that $a\to a/s$ and $b\to b/s$, while $e$ is left alone. The true process has $s=1$, and $s>1$ means slowing. Define the error as the slowed mean exit time minus the true one.

1. Find the error for a start in A, for a start in B, and for a start in A with probability $p$.
2. Decide whether a correct mean implies a correct distribution of exit times.
3. Evaluate the results for a CO molecule moving between two pockets in the oxide on silicon carbide, with $s=100$. Find the saving in events and the largest $s$ that keeps the error for a start in A at 1% of the true mean.

## A tempting solution

The common factor leaves the ratio $b/a$ unchanged. The reversible pair therefore keeps its equilibrium, in which B is occupied with probability

$$
P_B=\frac{a/s}{a/s+b/s}=\frac{a}{a+b}.
$$

Exit happens at rate $e$ while the particle is in B, so the effective exit rate is $eP_B$, and the mean exit time is

$$
T=\frac{1}{eP_B}=\frac{1}{e}\left(1+\frac{b}{a}\right). \tag{1}
$$

The factor $s$ has disappeared. The error would be zero wherever the particle starts.

## Where it fails

Let the exit become very fast, $e\to\infty$. Equation (1) then gives $T\to0$. But a particle that starts in A must first hop to B, and this takes $s/a$ on average. Equation (1) cannot hold for that start.

To locate the fault, let $P_A(t)$ and $P_B(t)$ be the probabilities of being in A and B at time $t$. Site A gains from B and loses to B:

$$
\frac{dP_A}{dt}=-\frac{a}{s}P_A+\frac{b}{s}P_B .
$$

Integrate from $t=0$ to infinity. All rates are positive, so the particle eventually leaves and $P_A(\infty)=0$. The left side gives $-P_A(0)=-p$. On the right, $\tau_A=\int_0^\infty P_A\,dt$ and $\tau_B=\int_0^\infty P_B\,dt$ are the mean total times spent in A and B. Hence

$$
\frac{a}{s}\,\tau_A=\frac{b}{s}\,\tau_B+p. \tag{2}
$$

This is a count of hops. The mean number of departures from A equals the mean number of arrivals from B, plus one departure if the particle began in A. The tempting solution assumes that the times in A and B stand in the equilibrium ratio, $\tau_A/\tau_B=b/a$. That amounts to dropping $p$ from equation (2). The initial stay in A ends in a departure with no earlier arrival to balance it.

## The mean exit time

The particle leaves exactly once, and it leaves from B, so the integrated exit flux is one:

$$
e\,\tau_B=1,\qquad \tau_B=\frac1e .
$$

Multiply equation (2) by $s/a$ and insert this value:

$$
\tau_A=\frac{b}{a}\,\tau_B+\frac{ps}{a}=\frac{b}{ae}+\frac{ps}{a}.
$$

The mean exit time is the mean total time in the two sites:

$$
T_p(s)=\tau_A+\tau_B=\frac1e\left(1+\frac ba\right)+\frac{ps}{a}. \tag{3}
$$

Subtracting the value at $s=1$ gives

$$
\boxed{\;T_p(s)-T_p(1)=\frac{p\,(s-1)}{a}\;} \tag{4}
$$

For a start in A, $p=1$ and the error is $(s-1)/a$, whatever $b$ and $e$ are. For a start in B, $p=0$ and the error is zero. No separation between fast and slow rates was assumed.

Equation (1) is thus the exact mean for a start in B. It is not the mean for an equilibrium start, where $p=b/(a+b)$ and the error is

$$
\frac{b}{a+b}\,\frac{s-1}{a}.
$$

An equilibrium start does not keep the pair in equilibrium. Exit drains B, and slower hops refill it later.

For a start in A, the true mean is

$$
T_A(1)=\frac1a+\frac{a+b}{ae}=\frac{a+b+e}{ae},
$$

so the error relative to the true mean is

$$
\frac{T_A(s)-T_A(1)}{T_A(1)}=\frac{s-1}{a}\,\frac{ae}{a+b+e}=\frac{(s-1)\,e}{a+b+e}. \tag{5}
$$

The tempting claim of zero error is therefore a good approximation for this start when $(s-1)e\ll a+b+e$. For $s$ well above 1, it is not enough that the sum $a+b$ is large compared with $e$; the slowed sum $(a+b)/s$ must be large compared with $e$ too.

Equation (3) also suggests a remedy. If the first stay in A is drawn with the true rate $a$, and the slowed rates are used only after the first arrival in B, the mean from A is $1/a+(1+b/a)/e$, which is the true value. This mends the mean only, not the spread, and it works because the mean from B is exact, which requires that A has no exit of its own; the case of a direct exit from A below shows it failing.

## Why later visits to A do no harm, and what happens to the spread

Start in B, and let $\tau$ now be the random total time spent there before exit. While the particle is in B, its exit rate is $e$ regardless of past excursions, so $\tau$ is exponentially distributed with mean $1/e$ and variance $1/e^2$.

Excursions to A begin at rate $b/s$ per unit time in B. For given $\tau$, their number $N$ therefore has a Poisson distribution with mean and variance $b\tau/s$. Each lasts an exponentially distributed time $D$ with mean $s/a$. The mean exit time for given $\tau$ is

$$
\tau+\frac{b\tau}{s}\,\frac{s}{a}=\left(1+\frac ba\right)\tau .
$$

Slowing makes excursions fewer and longer by the same factor, so their mean total duration is unchanged.

The variance does not cancel in this way. For given $\tau$, it comes from the durations and from the number of excursions:

$$
\langle N\rangle\,\mathrm{Var}(D)+\mathrm{Var}(N)\,\langle D\rangle^2
=\frac{b\tau}{s}\left(\frac{s^2}{a^2}+\frac{s^2}{a^2}\right)
=\frac{2sb\,\tau}{a^2}.
$$

The total variance is the average of this quantity over $\tau$, plus the variance of the conditional mean $(1+b/a)\tau$:

$$
\mathrm{Var}_B(s)=\frac{2sb}{a^2e}+\frac{1}{e^2}\left(1+\frac ba\right)^2. \tag{6}
$$

A start in A adds an independent first wait with mean $s/a$ and variance $s^2/a^2$:

$$
\mathrm{Var}_A(s)=\mathrm{Var}_B(s)+\frac{s^2}{a^2}. \tag{7}
$$

This answers the second question. From B the mean is right for every finite $s$, but the variance grows with $s$, so the distribution is wrong.

The limit of extreme slowing needs care. From B, the next event is a hop to A with probability

$$
\frac{b/s}{b/s+e}=\frac{b}{b+se},
$$

which approaches $b/(se)$ for large $s$. Such an excursion lasts $s/a$ on average, so it still contributes $b/(ae)$ to the mean. If the hops are removed altogether, this contribution vanishes and the mean drops to $1/e$. Very large $s$ thus preserves the mean through rare, long excursions, which a small sample may miss.

## CO in the oxide on silicon carbide

During thermal oxidation of SiC, carbon leaves largely as CO through the growing oxide. Let A and B be two adjacent pockets in that oxide. The chosen temperature is 1400 K, with an attempt frequency $\nu=10^{13}\ \mathrm{s^{-1}}=10^4\ \mathrm{ns^{-1}}$. The barriers are 0.80 eV for A→B, 0.60 eV for B→A and 1.30 eV for exit. These are round, rough values for a small molecule in silica, not data for a particular site.

With $k_BT=0.12064$ eV, each rate is $\nu\exp(-E/k_BT)$, where $E$ is its barrier:

$$
a=13.186,\qquad b=69.198,\qquad e=0.20903\quad(\mathrm{ns^{-1}}).
$$

The digits are kept for the arithmetic; the rough barriers do not justify them as predictions.

**Means.** From B, the mean is

$$
\frac{1+69.198/13.186}{0.20903}=29.89\ \mathrm{ns}
$$

for both $s=1$ and $s=100$. From A, the true mean is larger by $1/a=0.08$ ns, which gives 29.97 ns. The slowed mean is 37.47 ns. The error is

$$
\frac{99}{13.186}=7.51\ \mathrm{ns}=7.51\times10^{-9}\ \mathrm{s},
$$

or 25% of the true mean. The omitted first wait is negligible in the true process, but it is multiplied by 100 in the slowed one. For an equilibrium start, $p=0.840$ and the error is $0.840\times7.51=6.31$ ns.

**Spread.** From B, equation (6) gives a standard deviation of 29.95 ns for the true rates and 35.70 ns for the slowed ones, although the means agree. From A, the standard deviation rises from 29.95 to 36.49 ns.

**Saving.** Each visit to B ends in exit with probability $e/(e+b/s)$, so the mean number of visits is $1+b/(se)$. For a start in A, every visit comprises one arrival and one departure. The mean number of events is therefore

$$
n(s)=2\left(1+\frac{b}{se}\right). \tag{8}
$$

It falls from 664 to 8.6, a reduction by a factor of 77.

**Allowed slowing.** Setting equation (5) equal to 0.01 gives

$$
s=1+0.01\,\frac{a+b+e}{e}=4.95 .
$$

The event count is then $2[1+69.198/(4.95\times0.20903)]\approx136$. A 1% limit on the uncorrected mean from A thus permits a saving of about five, not 77.

**Temperature.** With the barriers and $s=100$ held fixed, the relative error from A is 16% at 1300 K, 25% at 1400 K and 36% at 1500 K. Exit has the highest barrier, so $e$ grows faster with temperature than $a$ and $b$, and equation (5) rises. A factor chosen at one temperature need not serve at a higher one.

## Changes to the network

**One direction slowed.** Suppose that $a$ becomes $a/s$ but $b$ is unchanged. The first wait is $s/a$ and the ratio $b/a$ becomes $sb/a$, so the mean from A is $s/a+(1+sb/a)/e$. Subtracting the true mean gives the error

$$
\frac{s-1}{a}+\frac{(s-1)b}{ae}=\frac{s-1}{a}\left(1+\frac be\right).
$$

For the example this is about 2490 ns. The common factor matters because it protects the ratio of times in A and B after the first arrival.

**Return after exit.** Let the particle leave B for a third pocket C, from which it returns to B at rate $e$ or moves onward for good at rate $3e$. One onward departure requires $3e\,\tau_C=1$. Balance at C requires $e\tau_B=4e\,\tau_C$. Therefore $\tau_C=1/(3e)$ and $\tau_B=4/(3e)$. Equation (2) still holds, since A still exchanges particles with B alone, and with $p=1$ it gives

$$
T_A(s)=\tau_A+\tau_B+\tau_C=\frac sa+\left(1+\frac ba\right)\frac{4}{3e}+\frac{1}{3e}.
$$

The true mean rises to 41.5 ns, but the slowing error remains $(s-1)/a=7.51$ ns.

**Direct exit from A.** Now give A its own exit rate $x$, which is not slowed. In each site, the total departure rate times the mean remaining time equals one plus the rates into the other site times its mean. After multiplication by $s$, these relations are

$$
(a+sx)T_A=s+aT_B,\qquad (b+se)T_B=s+bT_A .
$$

Multiply the first by $b+se$ and use the second to eliminate $T_B$:

$$
\big[(a+sx)(b+se)-ab\big]T_A=s(a+b+se).
$$

The bracket equals $s[ae+x(b+se)]$. Hence

$$
T_A(s)=\frac{a+b+se}{D(s)},\qquad D(s)=ae+x(b+se). \tag{9}
$$

Put the difference over a common denominator. In its numerator, the terms without the factor $s-1$ cancel, and what remains is $(s-1)e[(ae+xb)-x(a+b)]$. Therefore

$$
T_A(s)-T_A(1)=\frac{(s-1)\,ae\,(e-x)}{D(s)\,D(1)} . \tag{10}
$$

For $x=0$ this returns $(s-1)/a$. For $x=e$ it vanishes, because both sites then offer the same escape rate and hopping cannot affect the exit time.

In the example, B lies 0.20 eV above A. An exit from A over a saddle of the same absolute height as that from B has a barrier of 1.50 eV and a rate $x=0.0398\ \mathrm{ns^{-1}}$. The true mean from A falls to 15.0 ns and the slowing error to 1.32 ns, about 9% of that mean. A particle held in A by the slowed hops can now leave directly.

The zero error for a start in B does not survive this change. Exchanging $a\leftrightarrow b$ and $e\leftrightarrow x$ leaves $D(s)$ unchanged and turns equation (10) into

$$
T_B(s)-T_B(1)=\frac{(s-1)\,bx\,(x-e)}{D(s)\,D(1)} .
$$

In the example $bx=ae$, because the two exit saddles have the same height, so this error is $-1.32$ ns on a true mean of 14.9 ns. Drawing the first stay in A with the true rate then no longer helps: the mean from A becomes 13.65 ns instead of 14.96 ns, an error of $-1.31$ ns.

## How far the numbers apply to a real oxide

The temperature lies in the usual range for thermal oxidation of SiC, but the pair of pockets is a strong simplification. An amorphous oxide offers a network of unequal sites, and both the single exit and the single set of barriers are doubtful. The direct exit just treated halves the mean. Disorder also changes the results, by a smaller factor for the modest spread assumed here. If one saddle energy varies between sites with a Gaussian standard deviation $\sigma=0.10$ eV, the corresponding mean waiting time is multiplied by $\exp[\sigma^2/(2(k_BT)^2)]=1.41$. Disorder in the exit saddle raises the site-averaged true mean from A to 42.2 ns. Disorder in the A–B saddle, which changes $a$ and $b$ by a common factor at each site, raises the average slowing error to 10.6 ns.

Tunnelling is a small omission here. Its leading correction, $(h\nu/k_BT)^2/24$ with the saddle frequency set equal to $\nu$, raises each rate by 0.5%. The assumption of no memory is less certain. The mean residence time in B, $1/(b+e)$, is 14 ps, or about 144 vibration periods $1/\nu$. The molecule forgets its arrival only if it loses its excess energy to the oxide well within that time, and the rates alone do not show whether it does. The figures of 7.5 ns and 25% therefore belong to this two-site model; in a real oxide, additional exits and disorder can change them substantially.
